\section*{The leftover energy of the injected electron}

A p-channel transistor has an n-type silicon body below its gate dielectric. With the gate negative, electrons cross the dielectric and enter the silicon, which is the anode. An electron that arrives with enough energy creates electron--hole pairs by impact ionization. The quantum yield $\gamma$ is the mean number of pairs per injected electron.

Four premises link $\gamma$ to the terminal currents: the state is steady, electrons carry the whole gate current, no pair recombines, and junction leakage is zero. Source and drain, tied together, collect the generated holes. The body contact collects all electrons.

\textbf{Predict.} One electron enters and makes $\gamma$ pairs on average. How many electrons reach the body contact?

The answer is $1+\gamma$: the injected electron and one more per pair. In magnitudes,
\begin{equation}
I_{sd}=\gamma I_g,\qquad I_{sub}=(1+\gamma)I_g ,
\label{eq:currents}
\end{equation}
so that $I_{sub}=I_g+I_{sd}$, as current continuity demands.

For large entry energy $E$ the yield follows the leading law
\begin{equation}
\gamma_0=\frac{E}{\varepsilon_{pair}},\qquad
\varepsilon_{pair}=\frac{14}{5}E_g+W,\qquad
E=E_k+\Delta E_c .
\label{eq:leading}
\end{equation}
Here $E_g$ is the band gap of the anode and $W$ the mean phonon loss per pair. $E_k$ is the kinetic energy in the dielectric conduction band at the anode interface, and $\Delta E_c$ is the conduction band offset there. $E$ is counted from the silicon conduction band edge. The assumption under study is the word ``large''.

\subsection*{Step 1: the energy left on each carrier}

Take parabolic bands with equal electron and hole masses and with their extrema at one wave vector. An ionizing carrier of kinetic energy $E_{th}$ leaves three carriers, which share its momentum.

\textbf{Predict.} Which sharing leaves the least kinetic energy?

Equal shares do. Each carrier then has one third of the momentum and one ninth of the energy, so the threshold obeys
\begin{equation}
E_{th}=E_g+3\,\frac{E_{th}}{9}\quad\Rightarrow\quad E_{th}=\frac32E_g .
\end{equation}
Carriers below $E_{th}$ ionize no further. Let these final carriers fill momentum space evenly up to $E_{th}$. The density of states grows as the square root of the kinetic energy $x$, and the mean leftover energy per carrier is
\begin{equation}
\bar K=\frac{\int_0^{E_{th}}x\,\sqrt{x}\,dx}{\int_0^{E_{th}}\sqrt{x}\,dx}
=\frac35E_{th}=\frac{9}{10}E_g .
\label{eq:K}
\end{equation}

\subsection*{Step 2: find the assumption}

Let $\bar K$ and $W$ be independent of $E$, and let the field inside the anode add no energy during the cascade. The entry energy then pays for three things: gaps, phonons and leftover kinetic energy.

\textbf{Predict.} Over how many final carriers is the leftover energy spread? Count before you read on.

Each pair adds two carriers, and the injected electron is still there. The number is $1+2\gamma$, and the balance reads
\begin{equation}
E=\gamma E_g+\gamma W+(1+2\gamma)\bar K .
\label{eq:balance}
\end{equation}
The leading law replaces $1+2\gamma$ by $2\gamma$. This is where large $E$ enters: with many pairs, the one original electron is a small part of the count. Without it, equation~\eqref{eq:balance} becomes $E=\gamma(E_g+2\bar K+W)$, and with equation~\eqref{eq:K} the bracket is $\varepsilon_{pair}$.

\subsection*{Step 3: drop the assumption}

Keep the 1 and solve equation~\eqref{eq:balance} for the yield:
\begin{equation}
\gamma=\frac{E-\bar K}{\varepsilon_{pair}}
=\gamma_0-\frac{9}{10}\,\frac{E_g}{\varepsilon_{pair}} .
\label{eq:corrected}
\end{equation}

\textbf{Predict.} As $E$ grows, does the correction vanish?

The difference $\gamma-\gamma_0$ stays constant, while the ratio $\gamma/\gamma_0$ tends to 1. Relative to the leading term the correction is
\begin{equation}
\frac{\gamma-\gamma_0}{\gamma_0}=-\frac{\bar K}{E}=-\frac{9}{10}\,\frac{E_g}{E},
\label{eq:relative}
\end{equation}
from which the phonon loss has dropped out.

\subsection*{Step 4: check the constant by a second route}

Follow the first ionization alone. It makes one pair and, if it costs $W$ in phonons, leaves three carriers with $E_1+E_2+E_3=E-E_g-W$. If each of them is energetic enough to obey the same yield law, then
\begin{equation}
\gamma(E)=1+\gamma(E_1)+\gamma(E_2)+\gamma(E_3).
\label{eq:recursion}
\end{equation}

\textbf{Predict.} Does the leading law pass this test?

It does not. Its right side exceeds its left side by $2\bar K/\varepsilon_{pair}$. In the corrected law the right side carries three offsets and the left side one. The two extra offsets remove this excess, and both sides agree.

The corrected law has a lower limit too. At $E=E_{th}$ it gives $\frac35E_g/\varepsilon_{pair}$, although no pair can form just below that energy. There the single electron keeps its own energy instead of $\bar K$, so the premise of a fixed $\bar K$ does not reach down to threshold.

\subsection*{Step 5: the size under a nitride or hafnium oxide stack}

For the silicon anode the compiled gap is $E_g=1.12$~eV at 300~K (listed by Wing 2021). The layer touching the anode is a model of a Si$_3$N$_4$ or HfO$_2$ film, with assumed values $E_k=3.0$~eV and $\Delta E_c=2.0$~eV. The phonon loss is also assumed, $W=0.5$~eV per pair. These inputs give
\begin{equation}
E=5.00\ \mathrm{eV},\qquad
\bar K=1.01\ \mathrm{eV},\qquad
\varepsilon_{pair}=3.64\ \mathrm{eV}.
\end{equation}

\textbf{Predict.} Is the correction nearer to a hundredth or to a fifth of the leading term?

It is about a fifth:
\begin{equation}
\gamma_0=1.38,\qquad \gamma=1.10,\qquad
\frac{\bar K}{E}=20.2\,\% .
\end{equation}
The correction falls below one tenth of the leading term when $E$ exceeds $9E_g=10.1$~eV.

At the model's entry energy these figures rest on the balance~\eqref{eq:balance} with its fixed $\bar K$. The check~\eqref{eq:recursion} does not cover this case: after the first ionization the three carriers share 3.38~eV, less than three thresholds, so they cannot all ionize again.

\subsection*{Your turn: read the energy from the currents}

A made-up measurement on the model stack gives $I_g=2.0$~nA, $I_{sd}=2.4$~nA and $I_{sub}=4.4$~nA. Find the entry energy with and without the correction.

\textbf{Predict.} Which of the two energies is higher?

First check continuity: the body current equals the sum of the other two. The yield is $\gamma=I_{sd}/I_g=1.20$. Inverting equation~\eqref{eq:corrected} gives
\begin{equation}
E=\gamma\,\varepsilon_{pair}+\bar K=5.37\ \mathrm{eV},
\end{equation}
whereas the leading law gives $\gamma\,\varepsilon_{pair}=4.36$~eV. The corrected energy is higher by $\bar K=\frac{9}{10}E_g$, whatever the measured yield and the phonon loss. Subtracting the assumed offset leaves a kinetic energy of 3.37~eV in the dielectric, against 2.36~eV from the leading law. The difference is the energy that the injected electron still holds when it can no longer ionize.